# Dispersive photocurrents from waiting times with infinite mean: a program that tests the result

```python
"""Dispersive photocurrent of carriers with heavy-tailed waiting times.

Result under test: for waiting times with tail t^(-1-alpha), 0 < alpha < 1,
the current falls as t^(alpha-1) before transit and t^(-alpha-1) after it,
and the transit time grows as (length/field)^(1/alpha).

Model: cubic lattice; trap release rate u (in units of the attempt rate)
has density alpha*u^(alpha-1) on (0,1); the bias parameter is
f = e*field*spacing/(2kT); 'planes' is film length / lattice spacing.
Functions of time use the inverse attempt rate as unit of time and a
unit injected charge. transit = scaling time t_T of the current curve.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import hyp2f1, log1p, expm1, gamma, ive


def hop_probabilities(f):
    norm = 4 + 2*np.cosh(f)
    return np.exp(f)/norm, np.exp(-f)/norm


def mean_step(f):
    return np.sinh(f)/(2 + np.cosh(f))


def waiting_deficit(s, alpha):
    """One minus the Laplace transform of the waiting-time density."""
    return hyp2f1(1.0, alpha, 1 + alpha, -1/np.asarray(s, dtype=complex))


def current_transform(s, planes, f, alpha):
    """Lattice current in Laplace space, with first passage to the contact."""
    deficit = waiting_deficit(s, alpha)
    psi = 1 - deficit
    forward, back = hop_probabilities(f)
    drift = forward - back
    sideways = 1 - forward - back
    b = drift + deficit*(sideways + 2*back)
    kappa = 2*deficit/(b + np.sqrt(b*b + 4*psi*back*deficit))
    exited = -expm1(planes*log1p(-kappa))
    return drift/planes*psi*exited/deficit


def invert(transform, t, h=0.05):
    """Inverse Laplace transform by the midpoint rule on a hyperbola."""
    a, mu = 0.4, 4.0/t
    u = (np.arange(int(round(4.2/h))) + 0.5)*h
    s = mu*(1 + np.sin(1j*u - a))
    terms = np.exp(s*t)*transform(s)*np.cos(1j*u - a)
    return mu*h/np.pi*np.sum(terms.real)


def current(t, planes, f, alpha, h=0.05):
    return invert(lambda s: current_transform(s, planes, f, alpha), t, h)


def local_slope(t, planes, f, alpha):
    d = 0.02
    up = current(t*np.exp(d), planes, f, alpha)
    down = current(t*np.exp(-d), planes, f, alpha)
    return np.log(up/down)/(2*d)


def scaling_time(planes, f, alpha):
    c = np.pi*alpha/np.sin(np.pi*alpha)
    return (c*planes/mean_step(f))**(1/alpha)


def shape_half(theta):
    """Closed scaling curve for alpha = 1/2."""
    return -np.expm1(-1/(4*theta))/np.sqrt(np.pi*theta)


def trap_average(func, alpha):
    """Average over the release-rate distribution, in the variable ln u."""
    return quad(lambda x: alpha*np.exp(alpha*x)*func(np.exp(x)),
                -80, 0, limit=500, epsabs=1e-14, epsrel=1e-9)[0]


# Example inputs: rough round values, amorphous arsenic triselenide regime
length, spacing = 10e-6, 1e-9          # m
field = 1e7                            # V/m
temperature, tail_temperature = 300.0, 600.0
attempt = 1e12                         # 1/s
charge = 1e-5                          # C/m^2
permittivity = 10*const.epsilon_0
conductivity = 1e-10                   # S/m
alpha = temperature/tail_temperature
kt = const.k*temperature/const.e       # eV
planes = length/spacing
f = field*spacing/(2*kt)
transit = scaling_time(planes, f, alpha)

# Waiting-time tail and small-s law against direct trap averages
for a in (0.3, 0.5, 0.7):
    t = 1e4
    tail = trap_average(lambda u: u*np.exp(-u*t), a)
    assert abs(tail/(a*gamma(1 + a)*t**(-1 - a)) - 1) < 1e-5
    z = 1e-12
    direct = trap_average(lambda u: z/(u + z), a)
    law = np.pi*a/np.sin(np.pi*a)*z**a
    assert abs(direct/law - 1) < 2e-3   # next order is z^(1-a)
    for s in (0.02 + 0.05j, 0.5 + 0.9j, -1.0 + 3.0j):
        re = trap_average(lambda u: (s/(u + s)).real, a)
        im = trap_average(lambda u: (s/(u + s)).imag, a)
        assert abs(waiting_deficit(s, a) - (re + 1j*im)) < 1e-7

# Monte Carlo walk against the lattice transform (mean displacement)
rng = np.random.default_rng(12345)
walkers, mc_planes, mc_f = 30000, 20, 0.5
targets = np.array([1e2, 1e3, 1e4, 1e5, 1e6])
forward, back = hop_probabilities(mc_f)
position = np.zeros(walkers)
clock = np.zeros(walkers)
seen = np.zeros((targets.size, walkers))
while True:
    live = np.flatnonzero((position < mc_planes) & (clock < targets[-1]))
    if live.size == 0:
        break
    rate = (1 - rng.random(live.size))**(1/alpha)
    clock[live] += rng.exponential(size=live.size)/rate
    draw = rng.random(live.size)
    position[live] += np.where(draw < forward, 1.0,
                               np.where(draw < forward + back, -1.0, 0.0))
    seen[:, live] = np.where(clock[live] <= targets[:, None],
                             position[live], seen[:, live])
mc_mean = seen.mean(axis=1)/mc_planes
mc_error = seen.std(axis=1)/np.sqrt(walkers)/mc_planes
mc_theory = np.array([invert(lambda s: current_transform(
    s, mc_planes, mc_f, alpha)/s, t) for t in targets])
assert np.all(np.abs(mc_mean - mc_theory) < 4*mc_error)
assert np.all(mc_error < 0.03*mc_theory)

# Slopes, prefactors and transit-time exponents of the lattice current


def midpoint_time(n, bias, a):
    """Time at which the local logarithmic slope of the current is -1."""
    start = np.log(scaling_time(n, bias, a))
    return np.exp(brentq(lambda x: local_slope(np.exp(x), n, bias, a) + 1,
                         start + np.log(1e-3), start + np.log(50),
                         xtol=1e-8))


rows = []
for a in (0.3, 0.5, 0.7):
    scale = scaling_time(planes, f, a)
    early = local_slope(1e-3*scale, planes, f, a)
    late = local_slope(1e8*scale, planes, f, a)
    assert abs(early - (a - 1)) < 0.015
    assert abs(late + a + 1) < 0.01
    assert abs(early + late + 2) < 0.015
    early_law = 1e-3**(a - 1)/gamma(a)
    late_law = a*1e8**(-1 - a)/(2*gamma(1 - a))
    assert abs(scale*current(1e-3*scale, planes, f, a)/early_law - 1) < 0.03
    assert abs(scale*current(1e8*scale, planes, f, a)/late_law - 1) < 0.01
    base = midpoint_time(planes, f, a)
    by_length = np.log2(midpoint_time(2*planes, f, a)/base)
    by_field = np.log2(midpoint_time(planes, 2*f, a)/base)
    assert abs(by_length - 1/a) < 0.02
    assert abs(by_field + 1/a) < 0.02
    rows.append((a, early, late, early + late, by_length, by_field))

# Closed curve, total charge and inversion mesh for the example
thetas = np.logspace(-2, 2, 17)
lattice = np.array([transit*current(x*transit, planes, f, alpha)
                    for x in thetas])
closed_gap = np.max(np.abs(lattice/shape_half(thetas) - 1))
assert closed_gap < 2e-3
total = quad(lambda x: np.exp(x)*shape_half(np.exp(x)), -50, 50,
             limit=300)[0]
assert abs(total - 1) < 1e-6
finer = np.array([transit*current(x*transit, planes, f, alpha, 0.025)
                  for x in thetas])
mesh_shift = np.max(np.abs(finer/lattice - 1))
assert mesh_shift < 1e-6
cross = (gamma(1 + alpha)/(2*gamma(1 - alpha)))**(1/(2*alpha))
gap_at_cross = brentq(lambda x: np.log(
    x**(alpha - 1)/gamma(alpha)) - np.log(
    alpha*x**(-1 - alpha)/(2*gamma(1 - alpha))), 1e-3, 1e3)
assert abs(gap_at_cross/cross - 1) < 1e-8

# Diffusion correction of the late current, at a low voltage, on a lattice
# that lets carriers wait behind the starting plane
low_planes, low_f = 200, 0.05
low_scale = scaling_time(low_planes, low_f, 0.5)
late_law = 0.5*1e10**(-1.5)/(2*gamma(0.5))
excess = low_scale*current(1e10*low_scale, low_planes, low_f, 0.5)/late_law - 1
excess_law = 1/(low_planes*low_f)      # equals 2kT/(e*voltage)
assert abs(excess - excess_law) < 0.002

# Revisited fixed traps: average over the geometric number of visits
visits = quad(lambda t: ive(0, t/3)**3, 0, np.inf, limit=500)[0]
returning = 1 - 1/visits
g = np.arange(1, 61)
weight = (1 - returning)**2*returning**(g - 1)
z = 1e-10
revisit_sum = trap_average(
    lambda u: np.sum(weight*-np.expm1(-g*np.log1p(z/u))), alpha)
revisit_ratio = revisit_sum/trap_average(lambda u: z/(u + z), alpha)
assert abs(revisit_ratio - (1 - returning)**(1 - alpha)) < 1e-3
memory_factor = (1 - returning)**((1 - alpha)/alpha)

# Sizes of neglected effects
voltage = field*length
barrier_drop = np.sqrt(const.e*field/(np.pi*permittivity))   # eV
warm = temperature + 30
warm_f = field*spacing*const.e/(2*const.k*warm)
warm_transit = scaling_time(planes, warm_f, warm/tail_temperature)/attempt
carriers = charge/const.e/length
deep_traps = spacing**-3*transit**(-alpha)
seconds = transit/attempt

print(f"film length: {length*1e6:.1f} um; lattice spacing: {spacing*1e9:.1f} nm")
print(f"field: {field*1e-8:.2f} MV/cm; voltage: {voltage:.0f} V")
print(f"temperature: {temperature:.0f} K; tail temperature: "
      f"{tail_temperature:.0f} K; alpha: {alpha:.2f}")
print(f"attempt rate: {attempt:.1e} 1/s; charge: {charge*1e5:.2f} nC/cm2")
print(f"thermal energy kT: {kt:.5f} eV; bias parameter f: {f:.4f}")
print(f"mean step / spacing: {mean_step(f):.5f}")
print(f"mean hops to cross N: {planes/mean_step(f):.4e}")
tau = (np.pi*alpha/np.sin(np.pi*alpha))**(1/alpha)/attempt
print(f"waiting scale tau: {tau*1e12:.4f} ps")
print(f"scaling transit time t_T: {seconds*1e3:.2f} ms")
print(f"asymptotes cross at t/t_T: {cross:.4f}; time: "
      f"{cross*seconds*1e3:.2f} ms")
mid = midpoint_time(planes, f, alpha)
print(f"slope -1 at t/t_T: {mid/transit:.4f}; time: {mid/attempt*1e3:.2f} ms")
print("time (ms), current density (nA/cm2), local slope:")
for ms in (0.1, 1, 10, 100, 1000, 10000):
    t = ms*1e-3*attempt
    density = charge*attempt*current(t, planes, f, alpha)*1e5
    print(f"  {ms:8.1f}  {density:.4e}  "
          f"{local_slope(t, planes, f, alpha):.4f}")
print("alpha, early slope, late slope, sum, length exponent, field exponent:")
for row in rows:
    print("  " + "  ".join(f"{x:.4f}" for x in row))
print("  (slopes at t/t_T = 1e-3 and 1e8; exponents from doubling)")
print(f"t_T at doubled length: "
      f"{scaling_time(2*planes, f, alpha)/attempt*1e3:.2f} ms")
print(f"t_T at doubled field: "
      f"{scaling_time(planes, 2*f, alpha)/attempt*1e3:.2f} ms")
print(f"largest gap, lattice to closed curve: {closed_gap:.2e}")
print(f"largest shift on halving inversion step: {mesh_shift:.1e}")
print("Monte Carlo: time*attempt rate, displacement/L, error, theory:")
for t, m, e, th in zip(targets, mc_mean, mc_error, mc_theory):
    print(f"  {t:.0e}  {m:.5f}  {e:.5f}  {th:.5f}")
print(f"low-voltage late excess: {excess:.4f}; 2kT/(eV): {excess_law:.4f}")
print(f"example late excess from diffusion, lattice open behind start: {2*kt/voltage:.2e}")
print(f"injected charge / electrode charge: {charge/(permittivity*field):.4f}")
print(f"relative permittivity (rough): {permittivity/const.epsilon_0:.0f}; "
      f"dark conductivity (rough): {conductivity*1e-2:.0e} S/cm")
print(f"dielectric relaxation time: {permittivity/conductivity*1e3:.0f} ms")
print(f"trap depth emptied by t_T: {kt*np.log(transit):.3f} eV")
print(f"mean carrier density / deeper traps: {carriers/deep_traps:.2e}")
print(f"zero-bias return probability R: {returning:.4f}; zero-bias fixed-trap factor on t_T: "
      f"{memory_factor:.3f}")
print(f"charged-trap barrier lowering along the field: {barrier_drop:.4f} eV; release factor in that direction: "
      f"{np.exp(barrier_drop/kt):.1f}")
print(f"field exponent of t_T if escapes in all directions had this full lowering: "
      f"{-1/alpha - barrier_drop/(2*kt):.2f}")
print(f"field change of total hop rate: {(np.cosh(f) - 1)/3*100:.2f} percent")
print(f"at {warm:.0f} K: alpha {warm/tail_temperature:.3f}, t_T "
      f"{warm_transit*1e3:.3f} ms")
print("all tests passed")
```

Output:

```
film length: 10.0 um; lattice spacing: 1.0 nm
field: 0.10 MV/cm; voltage: 100 V
temperature: 300 K; tail temperature: 600 K; alpha: 0.50
attempt rate: 1.0e+12 1/s; charge: 1.00 nC/cm2
thermal energy kT: 0.02585 eV; bias parameter f: 0.1934
mean step / spacing: 0.06447
mean hops to cross N: 1.5511e+05
waiting scale tau: 2.4674 ps
scaling transit time t_T: 59.37 ms
asymptotes cross at t/t_T: 0.2500; time: 14.84 ms
slope -1 at t/t_T: 0.1992; time: 11.82 ms
time (ms), current density (nA/cm2), local slope:
       0.1  2.3156e+02  -0.5000
       1.0  7.3224e+01  -0.5000
      10.0  1.7899e+01  -0.9348
     100.0  1.0103e+00  -1.4275
    1000.0  3.4130e-02  -1.4926
   10000.0  1.0865e-03  -1.4993
alpha, early slope, late slope, sum, length exponent, field exponent:
  0.3000  -0.7020  -1.2995  -2.0015  3.3323  -3.3338
  0.5000  -0.5000  -1.5000  -2.0000  1.9993  -2.0003
  0.7000  -0.3046  -1.7000  -2.0046  1.4305  -1.4320
  (slopes at t/t_T = 1e-3 and 1e8; exponents from doubling)
t_T at doubled length: 237.46 ms
t_T at doubled field: 14.84 ms
largest gap, lattice to closed curve: 5.20e-04
largest shift on halving inversion step: 6.5e-14
Monte Carlo: time*attempt rate, displacement/L, error, theory:
  1e+02  0.05473  0.00049  0.05501
  1e+03  0.18269  0.00112  0.18411
  1e+04  0.51017  0.00206  0.51200
  1e+05  0.81631  0.00180  0.81785
  1e+06  0.94116  0.00112  0.94119
low-voltage late excess: 0.1001; 2kT/(eV): 0.1000
example late excess from diffusion, lattice open behind start: 5.17e-04
injected charge / electrode charge: 0.0113
relative permittivity (rough): 10; dark conductivity (rough): 1e-12 S/cm
dielectric relaxation time: 885 ms
trap depth emptied by t_T: 0.641 eV
mean carrier density / deeper traps: 1.52e-03
zero-bias return probability R: 0.3405; zero-bias fixed-trap factor on t_T: 0.659
charged-trap barrier lowering along the field: 0.0759 eV; release factor in that direction: 18.8
field exponent of t_T if escapes in all directions had this full lowering: -3.47
field change of total hop rate: 0.63 percent
at 330 K: alpha 0.550, t_T 9.004 ms
all tests passed
```
